# Why a broad conductance peak does not prove surface-potential fluctuations: test program

```python
"""
Result under test: for interface traps of uniform density D in a p-type MOS
capacitor in depletion, Gaussian band-bending fluctuations (standard deviation
sigma_psi) and a lognormal spread of capture cross sections (standard deviation
s of the natural logarithm) give the same trap admittance at one bias when
s = q sigma_psi / kT and the median time constants agree.
Symbols: psi band bending (V), tau = 1/(v sigma p_s) capture time (s),
p_s surface hole density (cm^-3), h hole occupancy of a trap, omega angular
frequency (1/s), loss = G_p/omega (F/cm^2), D in cm^-2 eV^-1.
All lengths are in cm, energies in eV, potentials in V.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, least_squares, minimize_scalar
from scipy.stats import lognorm, norm

q = sc.e
eps_si = 11.7 * sc.epsilon_0 / 100
eps_ox = 3.9 * sc.epsilon_0 / 100
T0, T_cold = 300.0, 250.0
NA, D, sigma_med = 1e16, 1e11, 1e-15
psi0, sigma_psi, t_ox = 0.25, 0.040, 10e-7
Nv300, ni300, v300, gap = 3e19, 1e10, 1e7, 1.12
C_ox = eps_ox / t_ox
C_it = q * D


def vt(T):
    return sc.k * T / q


def capture_time(psi, sigma, T=T0):
    speed = v300 * np.sqrt(T / 300)
    return 1 / (speed * sigma * NA * np.exp(-psi / vt(T)))


def fermi_level(psi, T=T0):
    """Fermi level above the valence band edge at the surface, eV."""
    return vt(T) * np.log(Nv300 * (T / 300) ** 1.5 / NA) + psi


def chi(x):
    """Complex trap capacitance divided by q D, for x = omega tau."""
    return np.log1p(1j * x) / (1j * x)


def loss_kernel(x):
    return np.log1p(x * x) / (2 * x)


z = np.linspace(-6, 6, 121)
wz = norm.pdf(z)
wz /= wz.sum()
energy = np.linspace(0, gap, 1201)
dE = energy[1] - energy[0]


def uniform(E):
    return D * np.ones_like(E)


def energy_sum(omega, psi, sigma, T=T0, density=uniform):
    """Complex trap capacitance as an explicit sum over trap levels."""
    h = 1 / (1 + np.exp((fermi_level(psi, T) - energy) / vt(T)))
    weight = q * density(energy) * h * (1 - h) * dE / vt(T)
    x = omega[:, None] * capture_time(psi, sigma, T) * h
    return np.sum(weight / (1 + 1j * x), axis=1)


def patch_spectrum(omega, width, T=T0, density=uniform, sigma=sigma_med):
    """Average over patches with Gaussian band bending."""
    total = np.zeros(len(omega), complex)
    for zi, wi in zip(z, wz):
        total += wi * energy_sum(omega, psi0 + width * zi, sigma, T, density)
    return total


def lognormal_loss(x, s):
    """G_p/(omega q D) for median omega*tau = x and log-spread s."""
    x = np.atleast_1d(x)
    return loss_kernel(x[:, None] * np.exp(s * z)) @ wz


# --- Trap kinetics: nonlinear rate equation integrated in time, tau = 1 ---
level = np.arange(-14, 14.01, 0.25)
h_eq = 1 / (1 + np.exp(level))
emission = np.exp(level)
w_test, amp, per_period, periods = 2.0, 1e-3, 1000, 8
dt = 2 * np.pi / w_test / per_period
h = h_eq.copy()
in_phase = out_phase = 0.0
for n in range(per_period * periods):
    p_old = np.exp(-amp * np.sin(w_test * n * dt))
    p_new = np.exp(-amp * np.sin(w_test * (n + 1) * dt))
    h = ((h * (1 - dt / 2 * (p_old + emission)) + dt / 2 * (p_old + p_new))
         / (1 + dt / 2 * (p_new + emission)))
    if n >= per_period * (periods - 1):
        response = -np.sum(h - h_eq) * 0.25 / amp
        phase = w_test * (n + 1) * dt
        in_phase += 2 * response * np.sin(phase) / per_period
        out_phase -= 2 * response * np.cos(phase) / per_period
kin_error = abs(in_phase - 1j * out_phase - chi(w_test))
assert kin_error < 1e-4

# --- Equality of the two spectra, conductance and capacitance ---
freq = np.logspace(1, 6, 31)
omega = 2 * np.pi * freq
s_eq = sigma_psi / vt(T0)
tau0 = capture_time(psi0, sigma_med)
patch = patch_spectrum(omega, sigma_psi)
cross_dist = lognorm(s=s_eq, scale=sigma_med)


def quantile_average(func, w):
    def integrand(prob):
        return func(w * capture_time(psi0, cross_dist.ppf(prob)))
    return C_it * quad(integrand, 0, 1, epsabs=1e-8, limit=200)[0]


cross_loss = np.array([quantile_average(loss_kernel, w) for w in omega])
cross_cap = np.array([quantile_average(lambda x: np.arctan(x) / x, w)
                      for w in omega])
top = cross_loss.max()
err_loss = np.max(abs(-patch.imag - cross_loss)) / top
err_cap = np.max(abs(patch.real - cross_cap)) / C_it
assert err_loss < 1e-4 and err_cap < 1e-4
assert np.max(abs(C_it * lognormal_loss(omega * tau0, s_eq)
                  - cross_loss)) / top < 1e-5
single = C_it * loss_kernel(omega * tau0)
assert np.max(abs(single - cross_loss)) / top > 0.1

# --- Two independent causes together: variances add ---
part_psi = 0.024
part_s = np.sqrt(s_eq**2 - (part_psi / vt(T0))**2)
mixed = np.zeros(len(omega))
for zi, wi in zip(z, wz):
    taus = capture_time(psi0 + part_psi * zi, sigma_med * np.exp(part_s * z))
    mixed += wi * C_it * (loss_kernel(omega[:, None] * taus) @ wz)
assert np.max(abs(mixed - cross_loss)) / top < 1e-5

# --- Kernel transform and area rule ---
y = np.arange(-40, 45, 0.02)
for k in (0.0, 1.0, 2.5):
    numeric = np.sum(loss_kernel(np.exp(y)) * np.exp(1j * k * y)) * 0.02
    formula = np.pi / (2 * (1 - 1j * k) * np.cosh(np.pi * k / 2))
    assert abs(numeric - formula) < 1e-6
area = np.sum(lognormal_loss(np.exp(y), s_eq)) * 0.02
assert abs(area - np.pi / 2) < 1e-5

# --- Non-uniform state density ---
log_w = np.linspace(-22, 42, 901)


def spread_with_density(density):
    """Cross-section-spread spectrum for any density at the mean bias."""
    base = -energy_sum(np.exp(log_w), psi0, sigma_med, T0, density).imag
    spline = CubicSpline(log_w, base)

    def spectrum(log_amp, shift, s):
        arg = np.log(omega)[:, None] + shift + s * z
        return np.exp(log_amp) * (spline(arg) @ wz)
    return spectrum


E_F0 = fermi_level(psi0)
E_slope = -0.1


def exponential(E):
    return D * np.exp((E - E_F0) / E_slope)


def trap_band(E):
    return D * (1 + 5 * np.exp(-(E - E_F0 - 0.08)**2 / (2 * 0.02**2)))


lam = vt(T0) / E_slope
exp_patch = -patch_spectrum(omega, sigma_psi, density=exponential).imag
exp_cross = spread_with_density(exponential)(
    lam**2 * s_eq**2 / 2, lam * s_eq**2, s_eq)
err_exp = np.max(abs(exp_patch - exp_cross)) / exp_patch.max()
assert err_exp < 2e-4
band_patch = -patch_spectrum(omega, sigma_psi, density=trap_band).imag
band_model = spread_with_density(trap_band)
band_top = band_patch.max()
band_raw = np.max(abs(band_model(0, 0, s_eq) - band_patch)) / band_top
band_fit = least_squares(lambda p: (band_model(*p) - band_patch) / band_top,
                         [0, 0, 1.5], bounds=([-5, -5, 0.01], [5, 5, 3.5]))
band_left = np.max(abs(band_fit.fun))
assert band_raw > 0.01 and band_left > 1e-3


# --- Electrostatics: depletion charge, capacitance, response to charge ---
def depletion_charge(psi, T=T0):
    v = psi / vt(T)
    return np.sqrt(2 * q * eps_si * NA * vt(T) * (np.exp(-v) + v - 1))


def depletion_cap(psi, T=T0):
    return (q * eps_si * NA * (1 - np.exp(-psi / vt(T)))
            / depletion_charge(psi, T))


step = 1e-4
slope = (depletion_charge(psi0 + step) - depletion_charge(psi0 - step)) / 2 / step
assert abs(slope / depletion_cap(psi0) - 1) < 1e-5
sigma_Q = (C_ox + depletion_cap(psi0) + C_it) * sigma_psi


def bending_for_charge(dQ):
    return brentq(lambda p: depletion_charge(p) - depletion_charge(psi0)
                  + (C_ox + C_it) * (p - psi0) - dQ, 0.01, 0.6)


shift_up = bending_for_charge(sigma_Q) - psi0
shift_down = psi0 - bending_for_charge(-sigma_Q)
assert abs((shift_up + shift_down) / 2 / sigma_psi - 1) < 0.01


def log_spread(psi, T=T0):
    return sigma_Q / (C_ox + depletion_cap(psi, T) + C_it) / vt(T)


def peak_data(s):
    """Peak omega*tau, peak height / qD, full width at half height (decades)."""
    def f(a):
        return lognormal_loss(np.exp(a), s)[0]
    best = minimize_scalar(lambda a: -f(a), bounds=(-2, 5), method="bounded",
                           options={"xatol": 1e-8})
    a0, height = best.x, -best.fun
    left = brentq(lambda a: f(a) - height / 2, a0 - 15, a0)
    right = brentq(lambda a: f(a) - height / 2, a0, a0 + 15)
    return np.exp(a0), height, (right - left) / np.log(10)


# --- Cooling: a Gaussian spread of capture barriers mimics 1/T widening ---
barrier, sigma_inf = 0.10, sigma_med * np.exp(0.10 / vt(T0))
sigma_cold = sigma_inf * np.exp(-barrier / vt(T_cold))
some = omega[::3]
cold_patch = -patch_spectrum(some, sigma_psi, T_cold, sigma=sigma_cold).imag


def barrier_loss(w):
    def integrand(prob):
        E_b = norm.ppf(prob, loc=barrier, scale=sigma_psi)
        sig = sigma_inf * np.exp(-E_b / vt(T_cold))
        return loss_kernel(w * capture_time(psi0, sig, T_cold))
    return C_it * quad(integrand, 0, 1, epsabs=1e-8, limit=200)[0]


cold_barrier = np.array([barrier_loss(w) for w in some])
assert np.max(abs(cold_barrier - cold_patch)) / cold_patch.max() < 1e-4


# --- Patches with their own oxide and depletion capacitance ---
def network_loss(c_oxide):
    psi = psi0 + sigma_psi * z
    x = omega[:, None] * capture_time(psi, sigma_med)
    c_semi = depletion_cap(psi) + C_it * chi(x)
    c_total = (c_oxide * c_semi / (c_oxide + c_semi)) @ wz
    return -(1 / (1 / c_total - 1 / c_oxide)).imag


assert np.max(abs(network_loss(1e4 * C_ox) - cross_loss)) / top < 1e-3
net = network_loss(C_ox)
net_raw = np.max(abs(net - cross_loss)) / top
net_fit = least_squares(
    lambda p: (np.exp(p[0]) * C_it * lognormal_loss(
        omega * tau0 * np.exp(p[1]), p[2]) - net) / top,
    [0, 0, s_eq], bounds=([-3, -3, 0.01], [3, 3, 4]))
net_left = np.max(abs(net_fit.fun))
assert net_left < 0.02

# --- Peak data, patches beyond midgap, and other estimates ---
# The share of patches beyond midgap is a share of the hole-only conductance,
# not the error made by neglecting electron exchange.
x_pk, h_pk, w_pk = peak_data(s_eq)
x_1, h_1, w_1 = peak_data(0.0)
f_pk = x_pk / (2 * np.pi * tau0)
phi_F = vt(T0) * np.log(NA / ni300)
beyond = psi0 + sigma_psi * z > phi_F
area_beyond = norm.sf((phi_F - psi0) / sigma_psi)


def share_beyond(x):
    part = wz * loss_kernel(x * np.exp(s_eq * z))
    return part[beyond].sum() / part.sum()


field = (depletion_charge(psi0) + C_it * psi0) / eps_ox / 1e6
kappa = np.sqrt(2 * 0.4 * sc.m_e * 3.0 * q) / sc.hbar
log_tunnel = -2 * kappa * t_ox * 0.01 / np.log(10)
s_cold = log_spread(psi0, T_cold)
cold = peak_data(s_cold)
f_cold = cold[0] / (2 * np.pi * capture_time(psi0, sigma_med, T_cold))

print(f"Inputs: T {T0:.0f} K, N_A {NA:.0e} cm^-3, D {D:.0e} cm^-2 eV^-1")
print(f"Inputs: oxide {t_ox*1e7:.0f} nm, median sigma {sigma_med:.0e} cm^2")
print(f"Inputs: band bending {psi0:.2f} V, sigma_psi {sigma_psi*1e3:.0f} mV")
print(f"Inputs: hole speed {v300:.0e} cm/s, Nv {Nv300:.0e}, ni {ni300:.0e} cm^-3")
print(f"kT/q {vt(T0)*1e3:.3f} mV; median tau {tau0*1e6:.1f} us")
print(f"C_ox {C_ox*1e9:.1f}, C_D {depletion_cap(psi0)*1e9:.2f}, "
      f"qD {C_it*1e9:.3f} nF/cm^2")
print(f"Equivalent log-spread s {s_eq:.4f} = {s_eq/np.log(10):.4f} decades")
print(f"Cross-section factor per standard deviation {np.exp(s_eq):.3f}")
print(f"Rate-equation check at omega tau = 2: error {kin_error:.1e} (of qD)")
print("f (Hz) | G_p/omega (nF/cm^2): potential, cross section, no spread")
for i in range(6, 31, 4):
    print(f"  {freq[i]:10.1f} {-patch[i].imag*1e9:9.5f} "
          f"{cross_loss[i]*1e9:9.5f} {single[i]*1e9:9.5f}")
print(f"Largest conductance difference / peak {err_loss:.1e}")
print(f"Largest trap-capacitance difference / qD {err_cap:.1e}")
print(f"No spread: peak omega tau {x_1:.4f}, height/qD {h_1:.4f}, "
      f"FWHM {w_1:.3f} decades")
print(f"Spread: peak omega tau {x_pk:.4f}, height/qD {h_pk:.4f}, "
      f"FWHM {w_pk:.3f} decades")
print(f"Spread: peak frequency {f_pk/1e3:.3f} kHz")
print(f"Area over ln omega / qD {area:.6f} (pi/2 = {np.pi/2:.6f})")
print(f"Mixed causes: {part_psi*1e3:.0f} mV with cross-section s {part_s:.4f}")
print(f"Exponential D, E0 {E_slope:.2f} eV: tau factor {np.exp(lam*s_eq**2):.4f}, "
      f"amplitude {np.exp(lam**2*s_eq**2/2):.4f}")
print(f"Exponential D: remaining difference / peak {err_exp:.1e}")
print("Trap band: 5 D high, 0.08 eV above Fermi level, width sigma 0.02 eV")
print(f"Trap band: difference {band_raw*100:.2f} %, after refit "
      f"{band_left*100:.2f} % of peak")
print(f"Charge fluctuation inferred if potential is blamed (wide patches) "
      f"{sigma_Q/q:.3e} q/cm^2")
print(f"Band-bending shift for +/- that charge {shift_up*1e3:.2f} / "
      f"{shift_down*1e3:.2f} mV")
# Hole exchange only: 0.35 V is close to midgap, where electron exchange also
# matters and can narrow the peak if the electron density follows the signal.
for p in (0.15, 0.35):
    print(f"Potential cause, holes only, bending {p:.2f} V: s {log_spread(p):.4f}, "
          f"FWHM {peak_data(log_spread(p))[2]:.3f} decades")
print(f"Potential cause at {T_cold:.0f} K: s {s_cold:.4f}, "
      f"FWHM {cold[2]:.3f} decades, peak {f_cold:.1f} Hz")
print(f"Barrier spread that mimics this cooling law {sigma_psi*1e3:.0f} meV")
print(f"Patch network: difference {net_raw*100:.2f} %, after refit "
      f"{net_left*100:.2f} % of peak")
print(f"Patch network refit: D factor {np.exp(net_fit.x[0]):.4f}, "
      f"tau factor {np.exp(net_fit.x[1]):.4f}, s {net_fit.x[2]:.4f}")
print(f"Midgap bending {phi_F:.4f} V; area beyond it {area_beyond*100:.3f} %")
print(f"Their share of hole-only G_p: at peak {share_beyond(x_pk)*100:.3f} %, "
      f"at a tenth of peak f {share_beyond(x_pk/10)*100:.2f} %")
print(f"Degeneracy measure N_A/Nv {NA/Nv300:.1e}")
print(f"Oxide field from semiconductor and trap charge {field:.3f} MV/cm")
print(f"log10 tunnelling factor (3 eV barrier, 0.4 m_e) {log_tunnel:.1f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Inputs: T 300 K, N_A 1e+16 cm^-3, D 1e+11 cm^-2 eV^-1
Inputs: oxide 10 nm, median sigma 1e-15 cm^2
Inputs: band bending 0.25 V, sigma_psi 40 mV
Inputs: hole speed 1e+07 cm/s, Nv 3e+19, ni 1e+10 cm^-3
kT/q 25.852 mV; median tau 158.4 us
C_ox 345.3, C_D 60.84, qD 16.022 nF/cm^2
Equivalent log-spread s 1.5473 = 0.6720 decades
Cross-section factor per standard deviation 4.699
Rate-equation check at omega tau = 2: error 2.1e-06 (of qD)
f (Hz) | G_p/omega (nF/cm^2): potential, cross section, no spread
       100.0   1.54802   1.54802   0.79347
       464.2   3.31079   3.31079   3.35468
      2154.4   4.36992   4.36992   6.43473
     10000.0   3.55058   3.55058   3.70687
     46415.9   1.89758   1.89758   1.32928
    215443.5   0.74471   0.74471   0.40105
   1000000.0   0.24046   0.24046   0.11111
Largest conductance difference / peak 4.0e-09
Largest trap-capacitance difference / qD 6.9e-08
No spread: peak omega tau 1.9803, height/qD 0.4024, FWHM 1.457 decades
Spread: peak omega tau 2.3489, height/qD 0.2730, FWHM 2.288 decades
Spread: peak frequency 2.360 kHz
Area over ln omega / qD 1.570796 (pi/2 = 1.570796)
Mixed causes: 24 mV with cross-section s 1.2378
Exponential D, E0 -0.10 eV: tau factor 0.5385, amplitude 1.0833
Exponential D: remaining difference / peak 4.6e-09
Trap band: 5 D high, 0.08 eV above Fermi level, width sigma 0.02 eV
Trap band: difference 29.31 %, after refit 4.49 % of peak
Charge fluctuation inferred if potential is blamed (wide patches) 1.054e+11 q/cm^2
Band-bending shift for +/- that charge 40.24 / 39.72 mV
Potential cause, holes only, bending 0.15 V: s 1.4751, FWHM 2.231 decades
Potential cause, holes only, bending 0.35 V: s 1.5857, FWHM 2.319 decades
Potential cause at 250 K: s 1.8592, FWHM 2.543 decades, peak 318.7 Hz
Barrier spread that mimics this cooling law 40 meV
Patch network: difference 1.77 %, after refit 0.16 % of peak
Patch network refit: D factor 1.0001, tau factor 1.0617, s 1.5403
Midgap bending 0.3572 V; area beyond it 0.369 %
Their share of hole-only G_p: at peak 0.037 %, at a tenth of peak f 0.36 %
Degeneracy measure N_A/Nv 3.3e-04
Oxide field from semiconductor and trap charge 0.091 MV/cm
log10 tunnelling factor (3 eV barrier, 0.4 m_e) -48.7
ALL CHECKS PASSED
```
